# Comparing strain and interaction energies at different transition states: test program

```python
"""
Result under test: strain S and interaction I at two different saddles mix a
change of the curves with a change of position. For E = S + I, a stabilization
-eps*h moves the saddle by -h'/kappa per eps, where kappa = -E'' at the saddle.
The strain there changes by -s*h'/kappa and the interaction by -h + s*h'/kappa,
with s = S'; the barrier changes by -h. For a scaled interaction, the saddle
interaction looks weaker only if R = s^2/(kappa*|I|) > 1. In the model below,
kappa for R belongs to the curve relaxed in d at fixed r; a steepest-descent path
has another kappa, which does not give the response to scaling.
Model: r = bond stretch, d = approach distance from a reference contact,
S = k r^2/2, I = P exp(-2d) - C exp(r-d). Energies in hartree, lengths in bohr.
P = Pauli repulsion strength, C = attraction strength, k = force constant.
After relaxation of d the interaction should be -G exp(b r), G = C^2/(4P), b = 2.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar, root
from scipy.special import lambertw

k, C, b = 0.08, 0.06, 2.0
pauli = {"A": 0.30, "B": 0.225}
to_kj = constants.physical_constants["Hartree energy"][0] * constants.N_A / 1000


def highest_point(curve, low=0.0, high=4.0):
    """Locate an interior maximum from energy values alone."""
    grid = np.linspace(low, high, 801)
    i = int(np.argmax(curve(grid)))
    assert 0 < i < len(grid) - 1
    found = minimize_scalar(lambda x: -curve(x), method="bounded",
                            bounds=(grid[i - 1], grid[i + 1]),
                            options={"xatol": 1e-11})
    return found.x


def slope(f, x, step=1e-4):
    return (f(x + step) - f(x - step)) / (2 * step)


def curvature(f, x, step=1e-3):
    return (f(x + step) - 2 * f(x) + f(x - step)) / step**2


def strain(r):
    return 0.5 * k * r**2


def relaxed_interaction(strength):
    return lambda r: -strength * np.exp(b * r)


def total(s_curve, i_curve):
    return lambda x: s_curve(x) + i_curve(x)


# Two-dimensional surface, with symbolic derivatives
r_s, d_s, p_s = sp.symbols("r d p", real=True)
surface_s = (k * r_s**2 / 2 + p_s * sp.exp(-2 * d_s)
             - C * sp.exp(r_s - d_s))
variables = (r_s, d_s)
gradient_s = [sp.diff(surface_s, v) for v in variables]
surface = sp.lambdify((r_s, d_s, p_s), surface_s, "numpy")
gradient = sp.lambdify((r_s, d_s, p_s), gradient_s, "numpy")
hessian = sp.lambdify((r_s, d_s, p_s), sp.hessian(surface_s, variables), "numpy")


def relax_approach(r, p):
    found = minimize_scalar(lambda d: surface(r, d, p), bounds=(-1, 5),
                            method="bounded", options={"xatol": 1e-10})
    return found.x


def saddle_2d(p, guess):
    found = root(lambda q: gradient(q[0], q[1], p), guess, tol=1e-13)
    assert np.max(np.abs(gradient(*found.x, p))) < 1e-11
    eigenvalues = np.linalg.eigvalsh(np.array(hessian(*found.x, p), float))
    assert eigenvalues[0] < 0 < eigenvalues[1]
    return found.x


G, I_curve, E_curve, x_top, S_top, I_top, E_top, d_top, R_top = ({} for _ in range(9))
for name, p in pauli.items():
    G[name] = C**2 / (4 * p)
    I_curve[name] = relaxed_interaction(G[name])
    E_curve[name] = total(strain, I_curve[name])
    # Explicit relaxation on the surface against the exponential curve
    for r in (0.3, 0.9, 1.5, 2.0):
        direct = surface(r, relax_approach(r, p), p) - strain(r)
        assert abs(direct - I_curve[name](r)) < 1e-10
    x = highest_point(E_curve[name])
    q = saddle_2d(p, [x + 0.02, relax_approach(x, p)])
    assert abs(q[0] - x) < 1e-6
    x_top[name], d_top[name] = q
    S_top[name] = strain(q[0])
    I_top[name] = surface(*q, p) - S_top[name]
    E_top[name] = surface(*q, p)
    # Closed form of the saddle
    u = -lambertw(-G[name] * b**2 / k, -1).real
    assert abs(u / b - q[0]) < 1e-9
    assert abs(k * u**2 / (2 * b**2) - S_top[name]) < 1e-9
    assert abs(-k * u / b**2 - I_top[name]) < 1e-9
    # Opposite slopes at the saddle
    assert abs(slope(strain, q[0]) + slope(I_curve[name], q[0])) < 1e-7
    R_top[name] = (slope(strain, q[0])**2
                   / (-curvature(E_curve[name], q[0]) * abs(I_top[name])))
    assert abs(R_top[name] - u / (u - 1)) < 1e-4

# The stronger curve has an earlier saddle and an apparently weaker interaction
r_grid, d_grid = np.meshgrid(np.linspace(0, 2, 21), np.linspace(0, 3, 31))
assert np.all(surface(r_grid, d_grid, pauli["B"])
              < surface(r_grid, d_grid, pauli["A"]))
assert x_top["B"] < x_top["A"] and I_top["B"] > I_top["A"]
assert E_top["B"] < E_top["A"] and S_top["B"] < S_top["A"]

# Response in two dimensions when the Pauli strength is lowered
qA = np.array([x_top["A"], d_top["A"]])
h_value = np.exp(-2 * qA[1])
h_gradient = np.array([0.0, -2 * h_value])
shift = np.linalg.solve(np.array(hessian(*qA, pauli["A"]), float), h_gradient)
predicted_strain = k * qA[0] * shift[0]
dp = 1e-4
q_low = saddle_2d(pauli["A"] - dp, qA)
q_high = saddle_2d(pauli["A"] + dp, qA)
measured_strain = (strain(q_low[0]) - strain(q_high[0])) / (2 * dp)
measured_total = (surface(*q_low, pauli["A"] - dp)
                  - surface(*q_high, pauli["A"] + dp)) / (2 * dp)
assert np.allclose((q_low - q_high) / (2 * dp), shift, rtol=1e-4)
assert abs(measured_strain / predicted_strain - 1) < 1e-4
assert abs(measured_total / -h_value - 1) < 1e-4

# Response to growing, uniform and fading stabilizations along one coordinate
xA = x_top["A"]
sA, kappaA = slope(strain, xA), -curvature(E_curve["A"], xA)
eps = 1e-3
for h in (lambda x: x, lambda x: 1 + 0 * x, lambda x: np.exp(-x)):
    ends = []
    for e in (eps, -eps):
        I_new = lambda x, e=e: I_curve["A"](x) - e * h(x)
        x = highest_point(total(strain, I_new))
        ends.append(np.array([x, strain(x), I_new(x), strain(x) + I_new(x)]))
    measured = (ends[0] - ends[1]) / (2 * eps)
    move = slope(h, xA) / kappaA
    predicted = np.array([-move, -sA * move, -h(xA) + sA * move, -h(xA)])
    # Allowance covers the finite-step error in the saddle position
    assert np.allclose(measured, predicted, rtol=2e-3, atol=2e-3)


def scaling_response(s_curve, i_curve):
    """Check the response to scaling and return the ratio R."""
    x0 = highest_point(total(s_curve, i_curve))
    kappa = -curvature(total(s_curve, i_curve), x0)
    ratio = slope(s_curve, x0)**2 / (kappa * abs(i_curve(x0)))
    ends = []
    for e in (0.004, -0.004):
        scaled = lambda x, e=e: np.exp(e) * i_curve(x)
        x = highest_point(total(s_curve, scaled))
        ends.append(np.array([s_curve(x), scaled(x)]))
    measured = (ends[0] - ends[1]) / 0.008
    predicted = -abs(i_curve(x0)) * np.array([ratio, 1 - ratio])
    assert np.allclose(measured, predicted, rtol=2e-3, atol=1e-6)
    return ratio


assert scaling_response(strain, I_curve["A"]) > 1

# Barrier difference bracketed by differences at common stretches
lower = I_curve["B"](x_top["A"]) - I_curve["A"](x_top["A"])
upper = I_curve["B"](x_top["B"]) - I_curve["A"](x_top["B"])
barrier_change = E_top["B"] - E_top["A"]
assert lower < barrier_change < upper
for new_k in (0.07, 0.09):
    other = total(lambda x: 0.5 * new_k * x**2, I_curve["B"])
    x = highest_point(other)
    change = other(x) - E_top["A"]
    assert other(xA) - E_curve["A"](xA) < change < other(x) - E_curve["A"](x)

# Relocation: separate parts are first order, their sum is second order
parts = []
for e in (0.02, 0.01):
    I_new = relaxed_interaction(G["A"] * (1 + e))
    x = highest_point(total(strain, I_new))
    parts.append((strain(x) - strain(xA), I_new(x) - I_new(xA)))
assert abs(parts[0][0] / parts[1][0] - 2) < 0.1
assert abs(parts[0][1] / parts[1][1] - 2) < 0.1
assert abs(sum(parts[0]) / sum(parts[1]) - 4) < 0.3
move_S = S_top["B"] - S_top["A"]
move_I = I_top["B"] - I_curve["B"](xA)

# On the paths relaxed in d at fixed r, equal d pairs different stretches
r_same_d = brentq(lambda r: gradient(r, d_top["A"], pauli["B"])[1], 0, 3)
S_same_d = strain(r_same_d)
I_same_d = surface(r_same_d, d_top["A"], pauli["B"]) - S_same_d
assert r_same_d < xA and I_same_d > I_top["A"]

# Stronger interactions that do not follow the slogan
uniform, fading = 0.01, 0.02
I_uniform = lambda x: I_curve["A"](x) - uniform
I_fading = lambda x: I_curve["A"](x) - fading * np.exp(-x)
x_uniform = highest_point(total(strain, I_uniform))
x_fading = highest_point(total(strain, I_fading))
assert abs(x_uniform - xA) < 1e-6 and I_uniform(x_uniform) < I_top["A"]
assert x_fading > xA and I_fading(x_fading) < I_top["A"]
depth, width, growth = 0.15, 1.0, 0.5
morse = lambda x: depth * (1 - np.exp(-width * x))**2
morse_rows = []
for strength in (0.030, 0.034):
    I_m = lambda x, a=strength: -a * np.exp(growth * x)
    x = highest_point(total(morse, I_m))
    morse_rows.append((strength, x, morse(x), I_m(x), morse(x) + I_m(x),
                       scaling_response(morse, I_m)))
assert morse_rows[1][1] < morse_rows[0][1]
assert morse_rows[1][3] < morse_rows[0][3]
assert max(row[5] for row in morse_rows) < 1

print(f"force constant k = {k:.3f} hartree/bohr^2")
print(f"attraction strength C = {C:.3f} hartree")
print(f"relaxed interaction exponent b = {b:.1f} 1/bohr")
for n in "AB":
    print(f"{n}: Pauli strength P = {pauli[n]:.3f} hartree")
    print(f"{n}: relaxed interaction strength G = {G[n]:.4f} hartree")
    print(f"{n}: saddle u = b r = {b * x_top[n]:.4f} (no unit)")
    print(f"{n}: saddle stretch r = {x_top[n]:.4f} bohr")
    print(f"{n}: saddle approach d = {d_top[n]:.4f} bohr")
    print(f"{n}: saddle strain = {S_top[n]:.5f} hartree")
    print(f"{n}: saddle interaction = {I_top[n]:.5f} hartree")
    print(f"{n}: barrier = {E_top[n]:.5f} hartree = {E_top[n] * to_kj:.1f} kJ/mol")
    print(f"{n}: strain slope at saddle = {slope(strain, x_top[n]):.5f} hartree/bohr")
    print(f"{n}: interaction slope at saddle = "
          f"{slope(I_curve[n], x_top[n]):.5f} hartree/bohr")
    print(f"{n}: kappa = {-curvature(E_curve[n], x_top[n]):.5f} hartree/bohr^2")
    print(f"{n}: ratio R = {R_top[n]:.4f} (no unit)")
print(f"B-A saddle strain = {move_S:.5f} hartree")
print(f"B-A saddle interaction = {I_top['B'] - I_top['A']:.5f} hartree")
print(f"B-A barrier = {barrier_change:.5f} hartree = {barrier_change * to_kj:.1f} kJ/mol")
print(f"B-A relaxed interaction at stretch of saddle A = {lower:.5f} hartree")
print(f"B-A relaxed interaction at stretch of saddle B = {upper:.5f} hartree")
print(f"relocation on B curves, strain part = {move_S:.5f} hartree")
print(f"relocation on B curves, interaction part = {move_I:.5f} hartree")
print(f"relocation on B curves, sum = {move_S + move_I:.5f} hartree")
print(f"B at approach d of saddle A: stretch = {r_same_d:.4f} bohr")
print(f"B at approach d of saddle A: strain = {S_same_d:.5f} hartree")
print(f"B at approach d of saddle A: interaction = {I_same_d:.5f} hartree")
for label, size, x, curve in (("uniform", uniform, x_uniform, I_uniform),
                              ("fading", fading, x_fading, I_fading)):
    print(f"A plus {label} gain of size {size:.3f} hartree: r = {x:.4f} bohr")
    print(f"  strain, interaction, barrier = {strain(x):.5f}, {curve(x):.5f}, "
          f"{strain(x) + curve(x):.5f} hartree")
print(f"Morse strain: depth = {depth:.3f} hartree, width = {width:.1f} 1/bohr")
print(f"Morse case: interaction exponent = {growth:.1f} 1/bohr")
for strength, x, s_m, i_m, e_m, ratio in morse_rows:
    print(f"Morse, strength {strength:.3f} hartree: x = {x:.4f} bohr, R = {ratio:.4f}")
    print(f"  strain, interaction, barrier = {s_m:.5f}, {i_m:.5f}, {e_m:.5f} hartree")
print("finished without a failed check")
```

Printed output:

```
force constant k = 0.080 hartree/bohr^2
attraction strength C = 0.060 hartree
relaxed interaction exponent b = 2.0 1/bohr
A: Pauli strength P = 0.300 hartree
A: relaxed interaction strength G = 0.0030 hartree
A: saddle u = b r = 2.9936 (no unit)
A: saddle stretch r = 1.4968 bohr
A: saddle approach d = 0.8058 bohr
A: saddle strain = 0.08962 hartree
A: saddle interaction = -0.05987 hartree
A: barrier = 0.02974 hartree = 78.1 kJ/mol
A: strain slope at saddle = 0.11974 hartree/bohr
A: interaction slope at saddle = -0.11974 hartree/bohr
A: kappa = 0.15949 hartree/bohr^2
A: ratio R = 1.5016 (no unit)
B: Pauli strength P = 0.225 hartree
B: relaxed interaction strength G = 0.0040 hartree
B: saddle u = b r = 2.5426 (no unit)
B: saddle stretch r = 1.2713 bohr
B: saddle approach d = 0.7436 bohr
B: saddle strain = 0.06465 hartree
B: saddle interaction = -0.05085 hartree
B: barrier = 0.01380 hartree = 36.2 kJ/mol
B: strain slope at saddle = 0.10171 hartree/bohr
B: interaction slope at saddle = -0.10171 hartree/bohr
B: kappa = 0.12341 hartree/bohr^2
B: ratio R = 1.6482 (no unit)
B-A saddle strain = -0.02497 hartree
B-A saddle interaction = 0.00902 hartree
B-A barrier = -0.01595 hartree = -41.9 kJ/mol
B-A relaxed interaction at stretch of saddle A = -0.01996 hartree
B-A relaxed interaction at stretch of saddle B = -0.01271 hartree
relocation on B curves, strain part = -0.02497 hartree
relocation on B curves, interaction part = 0.02898 hartree
relocation on B curves, sum = 0.00401 hartree
B at approach d of saddle A: stretch = 1.2091 bohr
B at approach d of saddle A: strain = 0.05848 hartree
B at approach d of saddle A: interaction = -0.04490 hartree
A plus uniform gain of size 0.010 hartree: r = 1.4968 bohr
  strain, interaction, barrier = 0.08962, -0.06987, 0.01974 hartree
A plus fading gain of size 0.020 hartree: r = 1.5231 bohr
  strain, interaction, barrier = 0.09279, -0.06746, 0.02533 hartree
Morse strain: depth = 0.150 hartree, width = 1.0 1/bohr
Morse case: interaction exponent = 0.5 1/bohr
Morse, strength 0.030 hartree: x = 1.8877 bohr, R = 0.3783
  strain, interaction, barrier = 0.10801, -0.07710, 0.03092 hartree
Morse, strength 0.034 hartree: x = 1.7922 bohr, R = 0.3846
  strain, interaction, barrier = 0.10419, -0.08330, 0.02088 hartree
finished without a failed check
```
